# Why Leakage Prefers Longer Trap Chains as a Dielectric Thickens

**Question.** An electron can cross an insulating film by hopping through a chain of traps. Each added trap shortens the hops, but it must also sit in a suitable place and have a suitable energy, which is improbable. Why does the balance move towards longer chains as the film is made thicker, and at what thickness does each chain length take over?

## The mechanism

Consider a film of thickness $L$ between two electrodes. The field $F$ and the trap density are held fixed while $L$ is varied. A trap is usable if its level lies in a narrow energy window at a fixed depth $\phi$ below the local band edge, close to the emitter's Fermi level at the injecting side. Because the band edge tilts, a hop over a distance $a$ along the field releases an energy of about $eFa$, which goes to the phonons. Energy alignment then enters through one number, the density $N$ of usable traps, equal to the density of trap states times the width of the window. Their positions are random and independent.

A hop of length $r$ has the rate $\nu e^{-2\kappa r}$, where $\nu$ is an attempt rate and $\kappa=\sqrt{2m^*\phi}/\hbar$ is the decay constant of the wave function for tunnelling mass $m^*$. A chain of $n$ traps has $m=n+1$ hops. With hops only down the field and one electron at a time in the chain, the mean waiting times add, so the chain current is

$$I=\frac{e}{\sum_{i=1}^{m}\nu^{-1}e^{2\kappa r_i}}=\frac{e\nu}{\sum_{i=1}^{m}e^{2\kappa r_i}} .$$

The longest hop dominates the sum. Since the hop lengths add up to at least $L$, the inequality between arithmetic and geometric means gives $\sum e^{2\kappa r_i}\ge m\,e^{2\kappa L/m}$, with equality for a straight chain with equal gaps $d=L/m$.

Going from $n-1$ to $n$ traps shortens the ideal gap from $L/n$ to $L/(n+1)$. The rate of the limiting hop rises by the factor

$$\exp\!\left[2\kappa L\left(\frac1n-\frac1{n+1}\right)\right]=\exp\!\left[\frac{2\kappa L}{n(n+1)}\right].$$

This gain is exponential in $L$, because the distance saved per hop is a fixed fraction of the thickness. The price is the chance of finding one more usable trap within a small tolerance volume $v_n$ around its ideal place, roughly $Nv_n\ll1$. If this price does not fall exponentially with $L$, the gain must eventually win. The tolerance volume therefore has to be calculated.

## How much misalignment a chain tolerates

For random traps, the mean number of $n$-tuples in given volume elements is $N^n\prod d^3r_i$. The mean current density of $n$-trap chains is $N^n$ times the integral of $I$ over all trap positions, divided by the electrode area. The division removes one lateral integration, since the whole chain can be moved sideways.

Let $a_i$ be the gaps along the field, with $\sum a_i=L$. The two hops to the electrodes are perpendicular to them, so $r_1=a_1$ and $r_m=a_m$. Each of the $n-1$ inner hops also has a lateral displacement $\rho_i$, and for small displacements

$$r_i=\sqrt{a_i^2+\rho_i^2}\simeq a_i+\frac{\rho_i^2}{2d}.$$

In the small second term $a_i$ has been replaced by $d$. Define $u_i=2\kappa(r_i-d)$. Then

$$\sum_i e^{2\kappa r_i}=e^{2\kappa d}\sum_i e^{u_i},\qquad \sum_i u_i=2\kappa\sum_i(r_i-a_i)=Q,\qquad Q=\frac{\kappa}{d}\sum_{\rm inner}\rho_i^2 .$$

At fixed $\rho_i$, $da_i=du_i/2\kappa$, which gives $(2\kappa)^{-m}$. The constraint becomes $\delta(\sum a_i-L)=2\kappa\,\delta(\sum u_i-Q)$. Together they leave $(2\kappa)^{-n}$.

Now put $u_i=v_i+Q/m$, so that $\sum v_i=0$ and $\sum e^{u_i}=e^{Q/m}\sum e^{v_i}$. The lateral and longitudinal integrals separate. Each inner hop gives

$$\int d^2\rho\,\exp\!\left(-\frac{\kappa\rho^2}{md}\right)=\frac{\pi md}{\kappa}=\frac{\pi L}{\kappa}.$$

The permitted lateral area grows in proportion to $L$, because a given sideways step lengthens a long hop less than a short one.

The longitudinal integral is

$$C_n=\int\prod_{i=1}^{m}dv_i\;\frac{\delta(\sum v_i)}{S},\qquad S=\sum_i e^{v_i}.$$

Its limits have been extended to infinity. If one hop is shorter by $x$ in these units, the other $n$ hops are each longer by $x/n$, and the integrand falls as $e^{-x/n}$. The extension is therefore harmless when $2\kappa d\gg n$.

To find $C_n$, start from a product of Gamma integrals. With $y_i=e^{u_i}$,

$$\int\prod_i du_i\,e^{\sum u_i/m}e^{-\sum e^{u_i}}=\left[\int_0^\infty dy\,y^{1/m-1}e^{-y}\right]^m=\Gamma(1/m)^m .$$

Here the $u_i$ are free. Split off their mean $t$ by writing $u_i=v_i+t$. Since $\sum u_i=mt$, the measure is $\prod du_i=m\,dt\,\prod dv_i\,\delta(\sum v_i)$. The $t$-integral is then

$$m\int_{-\infty}^{\infty}dt\,e^{t}e^{-Se^{t}}=\frac mS .$$

The same quantity therefore equals $mC_n$, and $C_n=\Gamma(1/m)^m/m$. For two hops this gives $\pi/2$. For three hops it gives 6.409, and direct numerical summation of the integral also gives 6.409.

## The law and its crossovers

Collecting the factors gives, to leading order for a thick film,

$$J_n\simeq e\nu\,e^{-2\kappa L/(n+1)}\left(\frac{N}{2\kappa}\right)^{n}\left(\frac{\pi L}{\kappa}\right)^{n-1}C_n .$$

Dividing by the same expression for $n-1$ gives

$$\frac{J_n}{J_{n-1}}\simeq Nv_n\,\exp\!\left[\frac{2\kappa L}{n(n+1)}\right],\qquad v_n=c_n\frac{\pi L}{2\kappa^2},\qquad c_n=\frac{C_n}{C_{n-1}}\qquad(n\ge2).$$

This answers the first part of the question. The alignment factor $Nv_n$ is small, but it does not fall as the film thickens; it rises linearly. The tunnelling gain rises exponentially. A thin film favours few traps because it has little distance to save, and in a thicker film the same improbable extra trap earns a much larger reward.

For the takeover thickness $L_n$, set the ratio to one. With $\eta=N/(2\kappa)^3$, $q=n(n+1)$ and $x=2\kappa L_n/q$, the prefactor is $Nv_n=2\pi\eta c_n qx$. Hence

$$x\,e^x=\frac{1}{2\pi\eta c_n q},\qquad L_n=\frac{n(n+1)}{2\kappa}\,W\!\left(\frac{1}{2\pi\eta c_n n(n+1)}\right),$$

where $W$ is the Lambert function, the inverse of $xe^x$. There is one positive solution, because $xe^x$ increases for $x>0$. The formula is meant for chains of few traps, for which $2\kappa L_n/(n+1)\gg n$, as the extended limits of integration required. For very long chains this condition fails, and the formula can no longer be used to order the takeovers.

The trend over many chain lengths follows by treating $\Lambda=\ln(1/Nv_n)$ as constant, which is an approximation because $\Lambda$ falls slowly with $n$ and $L$. Maximizing $-2\kappa L/m-(m-1)\Lambda$ over $m$ gives $m=\sqrt{2\kappa L/\Lambda}$. The best gap is then $d=\sqrt{L\Lambda/2\kappa}$, and

$$\ln J\simeq-2\sqrt{2\kappa L\Lambda}+\text{smaller terms}.$$

While $\Lambda$ stays large and the chains remain separate, the chain gains traps, yet the hops themselves also lengthen on average. They become shorter only as a fraction of $L$.

## How far the formula can be trusted

The leading correction comes from the lateral integrals. At fixed $a_i$, $d^2\rho_i=2\pi r_i\,dr_i$ after integration over angle. In units of $1/2\kappa$, the length of an inner hop is $(X+Q)/m+v_i$, with $X=2\kappa L$ and $Q$ the total excess length. Each of the $n-1$ excesses has the weight $e^{-Q_i/m}$ and hence the mean $m$, so $\langle Q\rangle=m(n-1)$, while $\langle v_i\rangle=0$ by symmetry. Each of the $n-1$ factors $r_i$ is thus raised by $\langle Q\rangle/X$, and $J_n$ is multiplied by

$$1+\frac{(n-1)^2(n+1)}{2\kappa L}+\dots$$

The prefactor is accurate when this correction is small. At $2\kappa L=400$ it predicts 1.0075 for $n=2$ and 1.040 for $n=3$. Numerical evaluation of the full position integral gives 1.009 and 1.042. The small differences come almost entirely from the grid: with step $h=0.4$ in units of $1/2\kappa$, the trapezoid sum over each excess length is too large by a factor of about $1+h^2/12m^2$.

The sum over chains also counts chains that share traps as if they were separate. It is accurate only if few other traps lie within reach of the hops that limit the current. Those hops can be longer than the ideal gap, so $N(4\pi/3)d^3\ll1$ is necessary but not sufficient. An independent test used random resistor networks in which all pairs of traps, and each trap and electrode, were joined by conductances proportional to $e^{-2\kappa r}$. Series resistances add there as hop times do here, but no separate chains are assumed and backward steps are allowed. For $\eta=2\times10^{-5}$ and $2\kappa L=12$, 18 and 24, the current visited on average 1.03, 1.13 and 1.53 traps. The chain sum gives 1.04, 1.18 and 1.52. The network values come from a finite random sample, and the last is uncertain by several hundredths. The comparison tests how many traps the current visits, not the size of the current.

As the film thickens at fixed $N$, the limiting hops lengthen until they can reach several traps at once. The current then spreads through a connected network, and the argument for ever longer separate chains no longer applies.

## Numbers for a hafnium oxide capacitor

Take a metal–HfO$_2$–metal capacitor at 300 K and 0.5 MV/cm, with rough typical parameters: $\phi=2.0$ eV, $m^*=0.15\,m_e$ and $\nu=10^{12}$ s$^{-1}$. A density of trap states of $2\times10^{19}$ cm$^{-3}$eV$^{-1}$ and a window of 0.05 eV give $N=10^{18}$ cm$^{-3}=10^{-3}$ nm$^{-3}$. Then $2\kappa=5.612$ nm$^{-1}$ and $\eta=5.66\times10^{-6}$.

For the second trap, $c_2=6.409/1.571=4.08$. The argument of $W$ is $1/(2\pi\times5.66\times10^{-6}\times4.08\times6)\simeq1.15\times10^3$, for which $W\simeq5.37$. Hence

$$L_2=\frac{6\times5.37}{5.612\ \text{nm}^{-1}}=5.74\ \text{nm}.$$

The full integral gives 5.67 nm. Three traps overtake two at 9.08 nm (formula 9.36 nm), and four overtake three at 12.61 nm (formula 13.17 nm).

The two sides of the balance for the second trap, from the full integral, are:

| $L$ (nm) | tunnelling gain | alignment factor | $J_2/J_1$ |
|---|---:|---:|---:|
| 5 | 107 | 0.0044 | 0.47 |
| 7 | 697 | 0.0061 | 4.3 |
| 11 | 29,400 | 0.0094 | 276 |

From 5 to 11 nm the alignment factor roughly doubles, while the gain rises 270-fold. The leading chain has one trap at 5 nm (66 % of the trap current), two at 7 nm (65 %) and three at 11 nm (50 %). Its ideal gap is 2.50, 2.33 and 2.75 nm: it drops when a trap is added and grows between such changes.

The leading-order current at 7 nm can be followed by hand. The factors are $e\nu=1.60\times10^{-7}$ A, $e^{-2\kappa L/3}=2.06\times10^{-6}$, $(N/2\kappa)^2=3.18\times10^{-8}$ nm$^{-4}$, $\pi L/\kappa=7.84$ nm$^2$ and $C_2=6.41$. Their product is $5.3\times10^{-19}$ A/nm$^2$, or $5.3\times10^{-5}$ A/cm$^2$. The full integral gives $5.6\times10^{-5}$ A/cm$^2$ for two-trap chains and $8.7\times10^{-5}$ A/cm$^2$ for all trap chains.

The sum over all chain lengths gives a trap leakage of $5.4\times10^{-3}$ A/cm$^2$ at 5 nm and $2.9\times10^{-7}$ A/cm$^2$ at 11 nm; the second value is an overestimate, as discussed below. The local thickness per decade, $\ln 10/|d\ln J/dL|$, rises from 0.96 to 1.98 nm, mainly because longer chains have weaker exponentials. Their prefactors, which grow with thickness, add to the effect.

## What a real film changes

Among the changes to the hop rate estimated here, the largest comes from the energy released in a hop. For classical phonons with reorganization energy $\lambda$, the hop rate contains

$$\exp\!\left[-\frac{(\lambda-eFd)^2}{4\lambda k_BT}\right].$$

Expanding the square for $eFd\ll\lambda$ leaves the field-dependent factor $e^{eFd/2k_BT}$, which favours long hops. The constant part $e^{-\lambda/4k_BT}$ is the same for every hop and is taken to be already included in $\nu$. In the comparison of $n$ with $n-1$ traps it replaces $2\kappa$ by $2\kappa-eF/2k_BT$. Here the subtraction is 0.97 nm$^{-1}$. With the full factor, a rough $\lambda=1$ eV and equal gaps, the first two takeovers move from 5.67 to 6.50 nm and from 9.08 to 10.31 nm. Putting the factor on each hop inside the position integral gives slightly smaller values, about 6.4 and 10.1 nm. The linear estimate would cancel the benefit of extra traps at 2.9 MV/cm. At that field $eFd$ is no longer small compared with $\lambda$, so this value marks the scale at which the conclusion becomes doubtful, not a sharp limit.

The other estimates are smaller. Direct tunnelling is about 1 % of the trap leakage at 5 nm and far less in the thicker films. For equal gaps, letting several electrons occupy a chain raises its current by a factor of 1.20 for two traps and 1.43 for three. For the leading chain at each of the three thicknesses, with equal gaps and aligned levels, reverse hops have about 1 % of the forward rate or less, barrier tilt raises a hop rate by up to about 30 %, and there are fewer than 0.09 traps on average within one gap. The neighbouring chain lengths, which carry 15 to 31 % of the current, reach 4 % for reverse hops (short gaps), and 60 % for tilt and 0.2 traps within one gap (long gaps). A level mismatch of 0.05 eV against the field raises the reverse rate about sevenfold. Traps shared between chains make the chain sum too large: on the same random samples it exceeds the resistor-network current by about 6 % at 5 nm, about 15 % at 7 nm and by a factor of roughly 1.3 or more at 11 nm, where the sampling is poor. The values at 11 nm and beyond are therefore only approximate. The field is one eighth of a rough breakdown field of 4 MV/cm.

Area matters more. Dividing $J_n$ for the leading chain length by the ideal limiting-hop current $e\nu e^{-2\kappa d}$ gives 280 per µm$^2$ at 5 nm, 1.7 at 7 nm and 0.046 at 11 nm. This is a measure of how rare good chains become, not a count of all chains that contribute: many imperfect chains also carry current, so their number is larger. A pad of $10^4$ µm$^2$ still averages over many chains. At 11 nm, a gate much smaller than 1 µm$^2$ will often lack the chains that dominate the mean, so its typical leakage can lie well below the mean.

A gate stack on silicon can contain a thin interfacial oxide, which is left out here. The usable trap density depends strongly on processing, and traps may gather at grain boundaries, which breaks the assumption of independent positions. The size of a density effect follows from differentiating $\ln N+\ln L+2\kappa L/6=\text{constant}$:

$$\Delta L_2\simeq-\frac{\Delta\ln N}{2\kappa/6+1/L_2}.$$

A tenfold higher density, throughout the film or in a region larger than the chain, lowers the first takeover by about 2 nm. At that density about 0.26 traps lie within the gap of a one-trap chain, so the dilute condition is only marginally met. The takeover thicknesses therefore belong to the chosen parameters. For the short chains treated here, the order of takeover rests on the exponential gain, within the dilute, low-field regime described above. The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
HfO2 capacitor, rough parameters
trap depth 2.0 eV, tunnelling mass 0.15 m_e
trap density of states 2.0e+19 cm^-3 eV^-1, window 0.05 eV
usable trap density N 1.00e+18 cm^-3
attempt rate 1.0e+12 s^-1, temperature 300 K
field 0.50 MV/cm, rough breakdown 4.0 MV/cm
2 kappa 5.612 nm^-1, eta 5.657e-06
mean trap spacing N^(-1/3) 10.00 nm
Gamma factor, n=1: 1.571
Gamma factor, n=2: 6.409
Gamma factor, n=3: 43.198
Gamma factor, n=4: 407.843
three-hop Gamma integral by summation 6.409
full/asymptotic J_n at 2 kappa L = 400, n=1: 1.0000
full/asymptotic J_n at 2 kappa L = 400, n=2: 1.0090
full/asymptotic J_n at 2 kappa L = 400, n=3: 1.0418
thickness where n=2 overtakes n=1: full 5.67 nm, formula 5.74 nm
thickness where n=3 overtakes n=2: full 9.08 nm, formula 9.36 nm
thickness where n=4 overtakes n=3: full 12.61 nm, formula 13.17 nm
L = 5 nm: shares n=1..5 66.4 31.2 2.3 0.1 0.0 %
  leading n 1, equal gap 2.50 nm, mean n 1.36
  second trap: tunnelling gain 1.074e+02, alignment factor 4.374e-03, J2/J1 4.699e-01
  trap leakage 5.44e-03 A/cm2, direct tunnelling 6.61e-05 A/cm2
  thickness per decade of trap leakage 0.96 nm
  effective leading chains 2.80e+02 per um2, 2.80e+06 in a 10000 um2 pad
  traps within one gap 0.065, reverse/forward hop 0.008, tilt exponent 0.22
L = 7 nm: shares n=1..5 15.2 64.6 18.4 1.8 0.1 %
  leading n 2, equal gap 2.33 nm, mean n 2.07
  second trap: tunnelling gain 6.975e+02, alignment factor 6.099e-03, J2/J1 4.254e+00
  trap leakage 8.71e-05 A/cm2, direct tunnelling 1.22e-09 A/cm2
  thickness per decade of trap leakage 1.31 nm
  effective leading chains 1.71e+00 per um2, 1.71e+04 in a 10000 um2 pad
  traps within one gap 0.053, reverse/forward hop 0.011, tilt exponent 0.19
L = 11 nm: shares n=1..5 0.1 16.6 49.5 26.9 6.1 %
  leading n 3, equal gap 2.75 nm, mean n 3.25
  second trap: tunnelling gain 2.941e+04, alignment factor 9.387e-03, J2/J1 2.760e+02
  trap leakage 2.93e-07 A/cm2, direct tunnelling 1.23e-18 A/cm2
  thickness per decade of trap leakage 1.98 nm
  effective leading chains 4.56e-02 per um2, 4.56e+02 in a 10000 um2 pad
  traps within one gap 0.087, reverse/forward hop 0.005, tilt exponent 0.27
many carriers / one carrier, equal gaps, n=2: 1.200
many carriers / one carrier, equal gaps, n=3: 1.429
n=2 crossover with phonon factor (1.0 eV): 6.50 nm
n=3 crossover with phonon factor (1.0 eV): 10.31 nm
eF/(2 kB T) 0.967 nm^-1, equals 2 kappa at 2.90 MV/cm
network test, eta 2.0e-05: mean traps visited
  2 kappa L = 12: chain sum 1.040, network 1.030
  2 kappa L = 18: chain sum 1.177, network 1.133
  2 kappa L = 24: chain sum 1.520, network 1.534
```
